# Born charge tensors of the two titanium atoms in rutile: a program that tests the result

```python
"""Born charge tensors of the two Ti atoms in ideal rutile TiO2.
Result under test, axes x,y,z along a,b,c:
  Z(Ti1) = [[A,B,0],[B,A,0],[0,0,C]],  Z(Ti2) = the same with B -> -B.
Z[alpha,beta] = cell volume * dP_alpha/du_beta in units of e, at zero
macroscopic field; u is the displacement of one whole sublattice.
Independent road: a Ti 3d - O 2p tight-binding crystal, given positions,
core charges, the p-d level spacing and two-centre hoppings, but no relation
between the two Ti tensors. Its Born charges come from linear response and are
checked by Berry phases of displaced crystals. Energies eV, lengths angstrom.
"""
from itertools import product
import numpy as np
import scipy.constants as sc
from scipy.special import erfc

cell = np.array([4.6, 4.6, 2.96])        # rough rutile geometry
u_oxygen = 0.305
volume = np.prod(cell)
frac = np.array([[0, 0, 0], [.5, .5, .5],
                 [u_oxygen, u_oxygen, 0], [-u_oxygen, -u_oxygen, 0],
                 [.5 + u_oxygen, .5 - u_oxygen, .5],
                 [.5 - u_oxygen, .5 + u_oxygen, .5]])
sites = frac * cell
is_ti = np.array([True, True, False, False, False, False])
core = np.array([4.0] * 6)               # Ti4+ core; O core below the 2p shell
size = np.where(is_ti, 5, 3)
start = np.concatenate([[0], np.cumsum(size)])
orb = [slice(start[i], start[i + 1]) for i in range(6)]
owner = np.repeat(np.arange(6), size)
n_orb, n_occ = 22, 12
level_d = 3.0                            # Ti d level above O p level
pd_sigma, pd_pi, pd_length, pd_power = -2.0, 1.0, 1.95, 3.5
pp_sigma, pp_pi, pp_length, pp_power = 0.4, -0.1, 2.8, 2.0
onsite = np.where(is_ti[owner], level_d, 0.0)

# d orbitals as normalized traceless symmetric matrices
d_mats = np.zeros((5, 3, 3))
for m, (p, q) in enumerate([(0, 1), (1, 2), (0, 2)]):
    d_mats[m, p, q] = d_mats[m, q, p] = 1 / np.sqrt(2)
d_mats[3] = np.diag([1, -1, 0]) / np.sqrt(2)
d_mats[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def hopping(i, j, d):
    """Two-centre hopping block from atom i to atom j at separation d."""
    dist = np.linalg.norm(d)
    if is_ti[i]:
        n = -d / dist                    # direction from O to Ti
        beta = np.sqrt(2) * pd_pi
        alpha = np.sqrt(1.5) * pd_sigma - beta
        qn = d_mats @ n
        block = alpha * np.outer(qn @ n, n) + beta * qn
        return block * (pd_length / dist) ** pd_power
    n = d / dist
    block = pp_pi * np.eye(3) + (pp_sigma - pp_pi) * np.outer(n, n)
    # a bond between images of one atom is listed in both directions
    return block * (pp_length / dist) ** pp_power * (0.5 if i == j else 1.0)


def find_bonds(r, with_oo=False):
    bonds = []
    for i in range(6):
        for j in range(i, 6):
            if is_ti[j] or (not is_ti[i] and not with_oo):
                continue
            cutoff = 2.5 if is_ti[i] else 3.15
            for shift in product(range(-2, 3), repeat=3):
                d = r[j] - r[i] + np.array(shift) * cell
                if 1e-6 < np.linalg.norm(d) < cutoff:
                    bonds.append((i, j, d))
    return bonds


def assemble(k, bonds, blocks):
    h = np.zeros((len(k), n_orb, n_orb), complex)
    for (i, j, d), block in zip(bonds, blocks):
        if block is not None:
            h[:, orb[i], orb[j]] += np.exp(1j * (k @ d))[:, None, None] * block
    return h + h.conj().transpose(0, 2, 1)


def solve(k, bonds):
    h = assemble(k, bonds, [hopping(*b) for b in bonds])
    return np.linalg.eigh(h + np.diag(onsite))


def born(r, mesh, with_oo=False, level_slopes=None):
    """Linear-response Born tensors and static electron populations.
    Time reversal makes k and -k equal, so only kz > 0 is sampled."""
    axes = [(np.arange(n) + 0.5) / n for n in mesh]
    axes[2] = axes[2][:mesh[2] // 2]
    k = np.array(list(product(*axes))) * 2 * np.pi / cell
    bonds = find_bonds(r, with_oo)
    blocks = [hopping(*b) for b in bonds]
    energy, vec = solve(k, bonds)
    occ_h = vec[:, :, :n_occ].conj().transpose(0, 2, 1)
    empty = vec[:, :, n_occ:]
    denom = energy[:, :n_occ, None] - energy[:, None, n_occ:]
    assert denom.max() < -0.5            # an insulator at every k

    def mix(operator):
        return occ_h @ operator @ empty / denom

    w = [mix(assemble(k, bonds, [1j * b[2][a] * t
                               for b, t in zip(bonds, blocks)]))
         for a in range(3)]
    weight = 2 * np.mean(np.sum(np.abs(occ_h) ** 2, axis=1), axis=0)
    population = np.array([weight[s].sum() for s in orb])
    z = np.zeros((6, 3, 3))
    step = 1e-4
    for atom in range(6):
        z[atom] = (core[atom] - population[atom]) * np.eye(3)
        for b in range(3):
            slopes = []
            for i, j, d in bonds:
                sign = int(j == atom) - int(i == atom)
                move = sign * step * np.eye(3)[b]
                slopes.append(None if sign == 0 else
                              (hopping(i, j, d + move)
                               - hopping(i, j, d - move)) / (2 * step))
            dh = assemble(k, bonds, slopes)
            if level_slopes is not None:
                dh = dh + np.diag(level_slopes[atom, b][owner])
            response = mix(dh)
            for a in range(3):
                dx = -2 * np.sum((response * w[a].conj()).imag) / len(k)
                z[atom, a, b] -= 2 * dx
    return z, population


def string_phases(r, axis, n_string, n_side):
    """Wilson-loop products of the occupied bands along one k axis."""
    others = [a for a in range(3) if a != axis]
    side = (np.arange(n_side) + 0.5) / n_side
    k = np.zeros((n_side, n_side, n_string, 3))
    k[..., others[0]] = side[:, None, None]
    k[..., others[1]] = side[None, :, None]
    k[..., axis] = np.arange(n_string) / n_string
    k = k.reshape(-1, 3) * 2 * np.pi / cell
    vec = solve(k, find_bonds(r))[1][:, :, :n_occ]
    vec = vec.reshape(n_side ** 2, n_string, n_orb, n_occ)
    following = np.roll(vec, -1, axis=1).copy()
    closing = np.exp(-2j * np.pi * r[owner, axis] / cell[axis])
    following[:, -1] *= closing[None, :, None]
    links = np.linalg.det(vec.conj().transpose(0, 1, 3, 2) @ following)
    return np.prod(links / np.abs(links), axis=1)


def berry_dipole_slope(mode, axis, n_side=6):
    """d(cell dipole)/d(amplitude) from finite displacements, extrapolated
    in the number of points on each string."""
    amp, found = 0.005, []
    for n_string in (16, 32):
        plus = string_phases(sites + amp * mode, axis, n_string, n_side)
        minus = string_phases(sites - amp * mode, axis, n_string, n_side)
        change = -np.angle(plus * minus.conj()).mean()
        dx = change * cell[axis] / (2 * np.pi) / (2 * amp)
        found.append(core @ mode[:, axis] - 2 * dx)
    return (4 * found[1] - found[0]) / 3


def allowed_form(a, b, c):
    return np.array([[a, b, 0], [b, a, 0], [0, 0, c]], float)


def form_error(z):
    a, b = (z[0, 0] + z[1, 1]) / 2, (z[0, 1] + z[1, 0]) / 2
    return np.abs(z - allowed_form(a, b, z[2, 2])).max()


def atom_map(rot, shift):
    """Where an operation sends each atom; None if it is no symmetry."""
    result = []
    for i in range(6):
        diff = frac - (rot @ frac[i] + shift)
        diff -= np.round(diff)
        hit = np.where((np.abs(diff).max(axis=1) < 1e-8)
                       & (is_ti == is_ti[i]))[0]
        if len(hit) != 1:
            return None
        result.append(hit[0])
    return result


# Symmetry operations found by trying them on the atoms
swap_xy = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]])
operations = []
for signs in product((1, -1), repeat=3):
    for base in (np.eye(3), swap_xy):
        for shift in (np.zeros(3), np.full(3, 0.5)):
            rot = np.diag(signs) @ base
            image = atom_map(rot, shift)
            if image is not None:
                operations.append((rot, image))
site_ops = [rot for rot, image in operations if image[0] == 0]
exchange_ops = [rot for rot, image in operations if image[0] == 1]
assert len(site_ops) == 8 and len(exchange_ops) == 8


def free_constants(rotations):
    rows = np.vstack([np.kron(g, g) - np.eye(9) for g in rotations])
    return 9 - np.linalg.matrix_rank(rows)


mirror_z = np.diag([1, 1, -1])
n_free = free_constants(site_ops)
assert n_free == 3 and free_constants([mirror_z, swap_xy]) == 3
assert free_constants([mirror_z]) == 5
for constants in np.eye(3):
    trial = allowed_form(*constants)
    assert all(np.allclose(g @ trial @ g.T, trial) for g in site_ops)
    partner = allowed_form(constants[0], -constants[1], constants[2])
    assert all(np.allclose(g @ trial @ g.T, partner) for g in exchange_ops)
screw = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
assert any(np.array_equal(g, screw) for g in exchange_ops)

# Microscopic Born charges and their symmetry
coarse_mesh, fine_mesh = (10, 10, 12), (14, 14, 16)
z_coarse, pop_coarse = born(sites, coarse_mesh)
z, population = born(sites, fine_mesh)
mesh_shift = np.abs(z - z_coarse).max()
assert mesh_shift < 0.02
A, B, C = z[0, 0, 0], z[0, 0, 1], z[0, 2, 2]
assert form_error(z[0]) < 1e-7 and form_error(z[1]) < 1e-7
assert abs(B) > 0.01 and z[1, 0, 1] * B < 0
assert abs(z[1, 0, 1] + B) < 1e-7
covariance_error = max(np.abs(g @ z[i] @ g.T - z[image[i]]).max()
                       for g, image in operations for i in range(6))
assert covariance_error < 1e-7
sum_error = np.abs(z.sum(axis=0)).max()
assert sum_error < 1e-7
assert abs(A + 2 * z[2, 0, 0]) < 1e-7 and abs(C + 2 * z[2, 2, 2]) < 1e-7

# Control: a distorted crystal must lose the symmetry form
distorted = sites.copy()
distorted[2] += [0.05, 0.02, 0.03]
broken_error = form_error(born(distorted, coarse_mesh)[0][0])
assert broken_error > 1e-3

# Berry phases of displaced crystals against linear response
single = np.zeros((6, 3))
single[0, 0] = 1
berry_xx = berry_dipole_slope(single, 0)
response_xx = born(sites, (16, 6, 6))[0][0, 0, 0]
assert abs(berry_xx - response_xx) < 0.02
opposed = single.copy()
opposed[1, 0] = -1
berry_y = berry_dipole_slope(opposed, 1)
z_match = born(sites, (6, 16, 6))[0]
response_y = z_match[0, 1, 0] - z_match[1, 1, 0]
assert abs(berry_y - response_y) < 0.01

# Neglected effect 1: hopping between oxygens
z_oo = born(sites, coarse_mesh, with_oo=True)[0]
assert form_error(z_oo[0]) < 1e-7 and abs(z_oo[0, 0, 1] + z_oo[1, 0, 1]) < 1e-7

# Neglected effect 2: levels shifted by the moving Ti charge (Ewald sum)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # eV angstrom
images = np.array(list(product(range(-4, 5), repeat=3)))
recip = images[np.any(images != 0, axis=1)] * 2 * np.pi / cell


def lattice_potential(d, eta):
    dist = np.linalg.norm(d + images * cell, axis=1)
    g2 = np.sum(recip ** 2, axis=1)
    far = np.cos(recip @ d) * np.exp(-g2 / (4 * eta ** 2)) / g2
    return np.sum(erfc(eta * dist) / dist) + 4 * np.pi / volume * far.sum()


def ti_level_slopes(eta):
    """Electron level slopes; Ti levels themselves stay fixed by inversion."""
    slopes, h = np.zeros((6, 3, 6)), 1e-3
    for atom in range(2):
        charge = core[atom] - pop_coarse[atom]
        for b in range(3):
            move = h * np.eye(3)[b]
            for j in range(6):
                if j != atom:
                    d = sites[j] - sites[atom]
                    change = (lattice_potential(d - move, eta)
                              - lattice_potential(d + move, eta)) / (2 * h)
                    slopes[atom, b, j] = -coulomb * charge * change
    return slopes


slopes = ti_level_slopes(0.5)
assert np.abs(slopes - ti_level_slopes(0.6)).max() < 1e-5
assert np.abs(slopes[:2, :, :2]).max() < 1e-6
z_bare = born(sites, coarse_mesh, level_slopes=slopes)[0]
assert form_error(z_bare[0]) < 1e-6
assert abs(z_bare[0, 0, 1] + z_bare[1, 0, 1]) < 1e-6
eps_optical = 7.0                       # rough optical dielectric constant
z_screened = born(sites, coarse_mesh, level_slopes=slopes / eps_optical)[0]

# Gap and worked displacement
gamma_mesh = np.array(list(product(np.arange(6) / 6, repeat=3)))
bands = solve(gamma_mesh * 2 * np.pi / cell, find_bonds(sites))[0]
gap = bands[:, n_occ].min() - bands[:, n_occ - 1].max()
thermal = sc.k * 300 / sc.e
shift = 0.01
dipole_y = shift * (z[0, 1, 0] - z[1, 1, 0])
polarization = dipole_y / volume * sc.e * 1e20 * 100
apical = np.array([1, 1, 0]) / np.sqrt(2)
across = np.array([1, -1, 0]) / np.sqrt(2)
lengths = sorted(np.linalg.norm(d) for i, j, d in find_bonds(sites) if i == 0)
apical_lengths = [np.linalg.norm(d) for i, j, d in find_bonds(sites)
                  if i == 0 and abs(abs(d @ apical) - np.linalg.norm(d)) < 1e-8]
assert len(lengths) == 6 and len(apical_lengths) == 2
static = core[0] - population[0]


def triple(t):
    return f"{t[0, 0]:.3f}, {t[0, 1]:.3f}, {t[2, 2]:.3f}"


print(f"cell a, c (angstrom): {cell[0]:.2f}, {cell[2]:.2f}")
print(f"oxygen parameter u: {u_oxygen:.3f}")
print(f"apical, other Ti-O bond (angstrom): {apical_lengths[0]:.3f}, {lengths[0]:.3f}")
print(f"d level above p level (eV): {level_d:.1f}")
print(f"pd sigma, pd pi hopping (eV): {pd_sigma:.1f}, {pd_pi:.1f}")
print(f"pd reference length (angstrom), decay power: {pd_length}, {pd_power}")
print(f"site operations, exchange operations: {len(site_ops)}, {len(exchange_ops)}")
print(f"free constants in the Ti tensor: {n_free}")
for name, tensor in (("Ti1", z[0]), ("Ti2", z[1]), ("O at (u,u,0)", z[2])):
    print(f"Born tensor of {name} (e), rows x y z:")
    for row in tensor:
        print("  " + "  ".join(f"{value + 0.0:8.3f}" for value in np.round(row, 6)))
print(f"Ti1 along [110], [1-10], c (e): {apical @ z[0] @ apical:.3f}, "
      f"{across @ z[0] @ across:.3f}, {C:.3f}")
print(f"static Ti charge (e): {static:.3f}")
print(f"charge-transfer part of A, C (e): {A - static:.3f}, {C - static:.3f}")
print(f"k meshes compared: {coarse_mesh}, {fine_mesh}")
print(f"largest mesh shift of any component (e): {mesh_shift:.1e}")
print(f"largest symmetry error, all atoms (e): {covariance_error:.1e}")
print(f"largest sum-rule error (e): {sum_error:.1e}")
print(f"form error in distorted control (e): {broken_error:.3f}")
print(f"Z_xx of Ti1, Berry / response, matched mesh (e): {berry_xx:.4f} / {response_xx:.4f}")
print(f"opposed-motion slope, Berry / response (e): {berry_y:.4f} / {response_y:.4f}")
print(f"opposed Ti shifts along x (angstrom): {shift:.2f}")
print(f"cell dipole along y (e angstrom): {dipole_y:.5f}")
print(f"polarization along y (uC/cm2): {polarization:.4f}")
print(f"O-O sigma, pi hopping at {pp_length} angstrom (eV): {pp_sigma}, {pp_pi}")
print(f"change of A, B, C by O-O hopping (e): {triple(z_oo[0] - z_coarse[0])}")
print(f"change by bare level shifts (e): {triple(z_bare[0] - z_coarse[0])}")
print(f"rough optical dielectric constant: {eps_optical:.0f}")
print(f"change by screened level shifts (e): {triple(z_screened[0] - z_coarse[0])}")
print(f"model gap (eV): {gap:.3f}")
print(f"gap / (2 kT) at 300 K: {gap / (2 * thermal):.1f}")
print("every check passed")
```

It prints:

```
cell a, c (angstrom): 4.60, 2.96
oxygen parameter u: 0.305
apical, other Ti-O bond (angstrom): 1.984, 1.949
d level above p level (eV): 3.0
pd sigma, pd pi hopping (eV): -2.0, 1.0
pd reference length (angstrom), decay power: 1.95, 3.5
site operations, exchange operations: 8, 8
free constants in the Ti tensor: 3
Born tensor of Ti1 (e), rows x y z:
     7.107     0.308     0.000
     0.308     7.107     0.000
     0.000     0.000     8.546
Born tensor of Ti2 (e), rows x y z:
     7.107    -0.308     0.000
    -0.308     7.107     0.000
     0.000     0.000     8.546
Born tensor of O at (u,u,0) (e), rows x y z:
    -3.553    -2.638     0.000
    -2.638    -3.553     0.000
     0.000     0.000    -4.273
Ti1 along [110], [1-10], c (e): 7.414, 6.799, 8.546
static Ti charge (e): 1.957
charge-transfer part of A, C (e): 5.149, 6.589
k meshes compared: (10, 10, 12), (14, 14, 16)
largest mesh shift of any component (e): 9.6e-06
largest symmetry error, all atoms (e): 9.9e-12
largest sum-rule error (e): 3.9e-14
form error in distorted control (e): 0.050
Z_xx of Ti1, Berry / response, matched mesh (e): 7.1049 / 7.1050
opposed-motion slope, Berry / response (e): 0.6065 / 0.6064
opposed Ti shifts along x (angstrom): 0.01
cell dipole along y (e angstrom): 0.00615
polarization along y (uC/cm2): 0.1574
O-O sigma, pi hopping at 2.8 angstrom (eV): 0.4, -0.1
change of A, B, C by O-O hopping (e): 0.580, 0.090, 0.359
change by bare level shifts (e): -0.164, 1.335, -0.000
rough optical dielectric constant: 7
change by screened level shifts (e): -0.023, 0.191, -0.000
model gap (eV): 3.000
gap / (2 kT) at 300 K: 58.0
every check passed
```
